# In-plane cell strain from dislocation kinetics and an implicit stiff solver: verification in Python

```python
"""Relaxation of a strained (001) film by gliding threading dislocations.

Result under test: misfit length per area = length swept by threads + equivalent
length of loop births.  A converged implicit Runge-Kutta solver keeps this linear
balance to rounding even when its densities are inaccurate; for births of
zero length, the nonlinear relation between trapped threads and misfit length can
reveal time error, but not an error along that curve.

State: rho = misfit length per area (1/m), mobile and trapped = threads per area
(1/m^2).  Plastic strain = edge * rho / 2, edge = in-plane edge Burgers component.
block = chance that one crossing misfit line traps a thread;
merge = capture width / 16, the annihilation coefficient (m).
All rates carry the factor drive = 1 - rho / rho_eq (excess force / initial force).
Material inputs are rough values for Si0.8Ge0.2 on Si(001); block, capture width and
birth rate are assumed.  Isotropic elasticity gives a biaxial modulus of 228 GPa,
against about 172 GPa for the cubic (001) film.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import minimize_scalar

SHEAR, POISSON, BURGERS = 64e9, 0.28, 0.386e-9
EDGE = BURGERS / 2
SIN_TILT = np.sqrt(2 / 3)
MODULUS = 2 * SHEAR * (1 + POISSON) / (1 - POISSON)
CELSIUS, ANNEAL = 700.0, 1800.0
KELVIN = CELSIUS + const.zero_Celsius
KT_EV = const.k * KELVIN / const.e
SCALE = np.array([1e7, 1e10, 1e12])
RADAU = np.array([[5 / 12, -1 / 12], [3 / 4, 1 / 4]])
EULER = np.array([[1.0]])


def line_energy(cutoff):
    """Energy per length of a 60 degree misfit dislocation."""
    factor = SHEAR * BURGERS**2 * (1 - POISSON / 4)
    return factor / (4 * np.pi * (1 - POISSON)) * np.log(4 * cutoff / BURGERS)


def film(misfit=0.008, block=0.01, barrier=2.2, capture=100e-9, births=True):
    q = SimpleNamespace(misfit=misfit, block=block, barrier=barrier,
                        capture=capture, height=100e-9, start=1e7)
    q.line = line_energy(q.height)
    q.force = MODULUS * misfit * EDGE * q.height - q.line
    q.stress = q.force * SIN_TILT / (BURGERS * q.height)
    q.speed = 1e4 * (q.stress / 1e6) * np.exp(-barrier / KT_EV)
    q.source = 2e9 * (q.stress / 1e9)
    q.rho_eq = 2 * q.force / (MODULUS * EDGE**2 * q.height)
    q.merge = capture / 16
    radius = q.height / SIN_TILT
    half_disc = np.pi * radius**2 / 2
    q.birth = half_disc / radius if births else 0.0
    return q


def bare_rates(y, q):
    rho, mobile, trapped = y
    glide = q.speed * mobile
    return np.array([
        glide + q.birth * q.source,
        2 * q.source - glide * (q.block * rho / 2 + 2 * q.merge * mobile
                                + q.merge * trapped),
        glide * (q.block * rho / 2 - q.merge * trapped)])


def rates(y, q):
    return (1 - y[0] / q.rho_eq) * bare_rates(y, q)


def jacobian(y, q):
    rho, mobile, trapped = y
    v, p, a = q.speed, q.block, q.merge
    inner = np.array([
        [0.0, v, 0.0],
        [-v * mobile * p / 2,
         -v * (p * rho / 2 + 4 * a * mobile + a * trapped), -v * a * mobile],
        [v * mobile * p / 2, v * (p * rho / 2 - a * trapped), -v * a * mobile]])
    result = (1 - rho / q.rho_eq) * inner
    result[:, 0] -= bare_rates(y, q) / q.rho_eq
    return result


def events(y, q):
    """Rates of swept length, loop births and annihilated threads."""
    rho, mobile, trapped = y
    drive = 1 - rho / q.rho_eq
    lost = 2 * q.merge * q.speed * mobile * (mobile + trapped)
    return drive * np.array([q.speed * mobile, q.source, lost])


def grid(end, steps):
    return end * np.linspace(0, 1, steps + 1)**4


def integrate(q, times, table, newton_limit=40):
    """Stiffly accurate implicit Runge-Kutta with event totals from the stages."""
    count = len(table)
    y = np.array([0.0, q.start, 0.0])
    path, totals = [y], np.zeros(3)
    for dt in np.diff(times):
        stages = np.tile(y, (count, 1))
        converged = False
        for _ in range(newton_limit):
            slopes = np.array([rates(u, q) for u in stages])
            residual = (stages - y - dt * table @ slopes) / SCALE
            matrix = np.eye(3 * count)
            for j in range(count):
                jac = jacobian(stages[j], q) * SCALE[None, :] / SCALE[:, None]
                for i in range(count):
                    matrix[3*i:3*i+3, 3*j:3*j+3] -= dt * table[i, j] * jac
            change = np.linalg.solve(matrix, -residual.ravel()).reshape(count, 3)
            stages = stages + change * SCALE
            if np.abs(change).max() < 1e-10:
                converged = True
                break
        assert converged or newton_limit == 1
        totals = totals + dt * table[-1] @ np.array([events(u, q) for u in stages])
        y = stages[-1]
        path.append(y)
    return np.array(path), totals


def length_gap(path, totals, q):
    return abs(path[-1, 0] - totals[0] - q.birth * totals[1]) / path[-1, 0]


def trapped_law(rho, q):
    a = q.merge
    return q.block / 2 * (rho / a + np.expm1(-a * rho) / a**2)


base = film()

# Strain tensor per misfit length, from the slip systems of the crystal.
tensors = []
for nx, ny in product((1, -1), repeat=2):
    normal = np.array([nx, ny, 1]) / np.sqrt(3)
    for direction in product((-1, 0, 1), repeat=3):
        d = np.array(direction)
        if np.abs(d).sum() != 2 or d[2] == 0 or abs(d @ normal) > 1e-12:
            continue
        b = BURGERS * d / np.sqrt(2)
        tensor = (np.outer(b, normal) + np.outer(normal, b)) / 2
        tensor = tensor / np.sqrt(1 - normal[2]**2)
        if tensor[0, 0] + tensor[1, 1] > 0:
            tensors.append(tensor)
assert len(tensors) == 8
mean_tensor = np.mean(tensors, axis=0)
assert np.allclose(mean_tensor, np.diag([EDGE / 2, EDGE / 2, -EDGE]),
                   rtol=1e-12, atol=1e-22)

# Driving force and equilibrium from the total energy.
def energy(rho):
    strain = base.misfit - EDGE * rho / 2
    return MODULUS * base.height * strain**2 + base.line * rho

probe, shift = 2e7, 1e4
slope = (energy(probe + shift) - energy(probe - shift)) / (2 * shift)
assert abs(-slope / (base.force * (1 - probe / base.rho_eq)) - 1) < 1e-7
minimum = minimize_scalar(lambda x: energy(x * 1e7), bounds=(0, 10),
                          method="bounded", options={"xatol": 1e-9})
rho_minimum = minimum.x * 1e7
assert abs(rho_minimum / base.rho_eq - 1) < 1e-5

# Blocking: walk threads through explicit randomly placed crossing lines.
rng = np.random.default_rng(7)
lines = np.sort(rng.random(500))
rho_box = 2 * len(lines)
begin = rng.random(20000)
index = np.searchsorted(lines, begin) + rng.geometric(base.block, 20000) - 1
travel = lines[index % 500] + index // 500 - begin
free_path_ratio = travel.mean() * base.block * rho_box / 2
assert abs(free_path_ratio - 1) < 0.04

# Annihilation: count encounters of randomly placed threads in a unit box.
number, width, advance = 16000, 0.02, 0.02
moving, fixed = rng.random((number, 2)), rng.random((number, 2))
kind_m, kind_f = rng.integers(0, 16, number), rng.integers(0, 16, number)

def encounters(right, left, reach):
    dx = (left[None, :, 0] - right[:, None, 0]) % 1
    dy = (left[None, :, 1] - right[:, None, 1] + 0.5) % 1 - 0.5
    return np.count_nonzero((dx < reach) & (np.abs(dy) < width / 2))

pairs_mm = pairs_mf = 0
for k in range(8):
    go_right, go_left = moving[kind_m == k], moving[kind_m == k + 8]
    pairs_mm += encounters(go_right, go_left, 2 * advance)
    pairs_mf += encounters(go_right, fixed[kind_f == k + 8], advance)
    pairs_mf += encounters(fixed[kind_f == k], go_left, advance)
expected = film(capture=width).merge * advance * number**2
assert abs(pairs_mm / expected - 1) < 0.07
assert abs(pairs_mf / expected - 1) < 0.07

# Analytic Jacobian against central differences.
sample = np.array([2e7, 3e9, 8e11])
numeric = np.zeros((3, 3))
for j in range(3):
    step = np.zeros(3)
    step[j] = 1e-4 * sample[j]
    numeric[:, j] = (rates(sample + step, base)
                     - rates(sample - step, base)) / (2 * step[j])
gap = (numeric - jacobian(sample, base)) * SCALE[None, :] / SCALE[:, None]
assert np.abs(gap).max() < 1e-6

# Main run, and an independent explicit high-order reference.
STEPS = 320
times = grid(ANNEAL, STEPS)
path, totals = integrate(base, times, RADAU)
half_path, _ = integrate(base, times[::2], RADAU)
reference = solve_ivp(lambda t, u: rates(u * SCALE, base) / SCALE, (0, ANNEAL),
                      np.array([0, base.start, 0]) / SCALE, method="DOP853",
                      rtol=1e-11, atol=1e-13, dense_output=True)
assert reference.success
ref_path = reference.sol(times).T * SCALE
size = np.abs(ref_path).max(axis=0)
error_fine = (np.abs(path - ref_path) / size).max()
error_half = (np.abs(half_path - ref_path[::2]) / size).max()
error_ratio = error_half / error_fine
assert error_fine < 1e-3 and 5 < error_ratio < 12

closure = length_gap(path, totals, base)
threads_in = base.start + 2 * totals[1]
thread_gap = abs(path[-1, 1] + path[-1, 2] - threads_in + totals[2]) / threads_in
assert closure < 1e-11 and thread_gap < 1e-11
rho, mobile, trapped = path[-1]
strain_state = EDGE * rho / 2
strain_swept = mean_tensor[0, 0] * (totals[0] + base.birth * totals[1])
assert abs(strain_swept / strain_state - 1) < 1e-11
birth_share = base.birth * totals[1] / rho
assert birth_share > 1e-4

# Swept length by quadrature of the reference solution.
s = np.linspace(0, 1, 8001)
dense = reference.sol(ANNEAL * s**4).T * SCALE
flow = np.array([events(u, base) for u in dense]) * (4 * ANNEAL * s**3)[:, None]
quad = simpson(flow, x=s, axis=0)
quad_gap = abs(quad[0] + base.birth * quad[1] - ref_path[-1, 0]) / ref_path[-1, 0]
assert quad_gap < 1e-6
node_flow = np.array([events(u, base) for u in path])
trap = (np.diff(times)[:, None] * (node_flow[1:] + node_flow[:-1]) / 2).sum(axis=0)
trap_gap = abs(trap[0] + base.birth * trap[1] - rho) / rho
assert trap_gap > 1e3 * closure

# Balance can close on a wrong solution, and fails for unconverged stages.
coarse_times = grid(ANNEAL, 40)
coarse, coarse_totals = integrate(base, coarse_times, EULER)
coarse_closure = length_gap(coarse, coarse_totals, base)
coarse_error = abs(coarse[-1, 0] / ref_path[-1, 0] - 1)
assert coarse_closure < 1e-11 and coarse_error > 5e-3
single, single_totals = integrate(base, times, RADAU, newton_limit=1)
single_closure = length_gap(single, single_totals, base)
assert single_closure > 1e-8

# Nonlinear path law and slow balance, for births of zero length.
pure = film(births=False)
pure_path, pure_totals = integrate(pure, times, RADAU)
law_fine = abs(pure_path[-1, 2] / trapped_law(pure_path[-1, 0], pure) - 1)
pure_coarse, _ = integrate(pure, coarse_times, EULER)
law_coarse = abs(pure_coarse[-1, 2] / trapped_law(pure_coarse[-1, 0], pure) - 1)
assert law_fine < 1e-4 and law_coarse > 5e-3
slow_births = pure.block * pure_path[-1, 0]**2 / 2 - pure_path[-1, 2]
slow_gap = abs(slow_births / (2 * pure_totals[1]) - 1)
assert slow_gap < 0.02

# Stiffness: classical explicit Runge-Kutta on the same time grid.
fast_rate = np.abs(np.linalg.eigvals(jacobian(path[-1], base))).max()
with np.errstate(all="ignore"):
    y = np.array([0.0, base.start, 0.0])
    for dt in np.diff(times):
        k1 = rates(y, base)
        k2 = rates(y + dt * k1 / 2, base)
        k3 = rates(y + dt * k2 / 2, base)
        k4 = rates(y + dt * k3, base)
        y = y + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    explicit_error = np.max(np.abs(y - ref_path[-1]) / size)
assert not explicit_error < 0.1

# Long anneal reaches the minimum of the energy.
long_path, _ = integrate(base, grid(2e5, 400), RADAU)
assert abs(long_path[-1, 0] / rho_minimum - 1) < 1e-4

# Sensitivity to inputs, and rough measures of some neglected effects.
def rho_change(**change):
    other, _ = integrate(film(**change), times, RADAU)
    return other[-1, 0] / rho - 1

fast_change = rho_change(barrier=2.1)
block_change = rho_change(block=0.02)
thermal_misfit = 0.7e-6 * (CELSIUS - 20)
thermal_change = rho_change(misfit=base.misfit + thermal_misfit)
assert abs(fast_change) < 0.03 and block_change < -0.15
end_drive = 1 - rho / base.rho_eq
spacing = 2 / rho
screening = (base.line - line_energy(min(spacing, base.height))) \
    / (base.force * end_drive)
reach_start = SHEAR * BURGERS / (2 * np.pi * (1 - POISSON) * base.stress)
diffusivity = 0.03 * np.exp(-4.7 / KT_EV)
mixing = np.sqrt(4 * diffusivity * ANNEAL)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Film thickness", base.height * 1e9, "nm")
show("Misfit", base.misfit * 100, "%")
show("Shear modulus", SHEAR / 1e9, "GPa")
show("Poisson ratio", POISSON)
show("Burgers vector", BURGERS * 1e9, "nm")
show("Anneal temperature", CELSIUS, "C")
show("Anneal time", ANNEAL, "s")
show("Glide barrier", base.barrier, "eV")
show("Blocking probability per crossing", base.block)
show("Annihilation capture width", base.capture * 1e9, "nm")
show("Initial threads", base.start / 1e4, "cm^-2")
show("Initial excess shear stress", base.stress / 1e9, "GPa")
show("Initial glide speed", base.speed * 1e6, "um/s")
show("Initial loop birth rate", base.source / 1e4, "cm^-2 s^-1")
show("Equivalent length of one birth", base.birth * 1e9, "nm")
show("Equilibrium misfit length per area", base.rho_eq / 1e6, "um^-1")
for i in (80, 160, 240, 320):
    r, m, t = path[i]
    print(f"t = {times[i]:.2f} s: rho {r/1e6:.4f} um^-1, "
          f"mobile {m/1e4:.4g} cm^-2, trapped {t/1e4:.4g} cm^-2")
peak = path[:, 1].argmax()
show("Peak mobile density on grid", path[peak, 1] / 1e4, "cm^-2", 4)
show("Time of that peak", times[peak], "s", 3)
show("Final plastic strain", strain_state * 100, "%")
show("Final relaxed share of misfit", strain_state / base.misfit * 100, "%", 4)
show("Final misfit line spacing in each array", spacing * 1e9, "nm", 4)
show("Thread-swept length per area", totals[0] / 1e6, "um^-1", 6)
show("Birth length per area", base.birth * totals[1] / 1e6, "um^-1", 4)
show("Birth share of plastic strain", birth_share * 100, "%", 3)
show("Loops born", totals[1] / 1e4, "cm^-2", 4)
show("Threads annihilated", totals[2] / 1e4, "cm^-2", 4)
show("Length balance, relative gap", closure, digits=2)
show("Thread balance, relative gap", thread_gap, digits=2)
show("Length gap with trapezoid sum at nodes", trap_gap, digits=2)
show("Length gap with one Newton iteration", single_closure, digits=2)
show("Radau largest scaled error, 320 steps", error_fine, digits=2)
show("Error ratio, 160 to 320 steps", error_ratio, digits=3)
show("Coarse Euler (40 steps) length gap", coarse_closure, digits=2)
show("Coarse Euler error of rho", coarse_error * 100, "%", 3)
show("Path-law gap, Radau 320 steps", law_fine, digits=2)
show("Path-law gap, Euler 40 steps", law_coarse * 100, "%", 3)
show("Slow-balance gap", slow_gap * 100, "%", 2)
show("Fastest final rate times anneal time", fast_rate * ANNEAL, digits=4)
show("Steps of explicit reference solver", len(reference.t) - 1)
show("rho change, glide barrier 2.1 eV", fast_change * 100, "%", 3)
show("rho change, blocking probability 0.02", block_change * 100, "%", 3)
show("Thermal misfit (rough)", thermal_misfit * 100, "%", 2)
show("rho change from thermal misfit", thermal_change * 100, "%", 2)
show("Line-energy change from cutoff at line spacing / final excess force", screening * 100, "%", 2)
show("Range of crossing-line stress at start", reach_start * 1e9, "nm", 2)
show("Range of crossing-line stress at end", reach_start / end_drive * 1e9, "nm", 2)
show("Ge interdiffusion length (rough)", mixing * 1e9, "nm", 1)
print("every check passed")
```

It prints:

```
Film thickness: 100 nm
Misfit: 0.8 %
Shear modulus: 64 GPa
Poisson ratio: 0.28
Burgers vector: 0.386 nm
Anneal temperature: 700 C
Anneal time: 1800 s
Glide barrier: 2.2 eV
Blocking probability per crossing: 0.01
Annihilation capture width: 100 nm
Initial threads: 1000 cm^-2
Initial excess shear stress: 0.59924 GPa
Initial glide speed: 24.22 um/s
Initial loop birth rate: 1.1985e+05 cm^-2 s^-1
Equivalent length of one birth: 192.38 nm
Equilibrium misfit length per area: 66.843 um^-1
t = 7.03 s: rho 1.2647 um^-1, mobile 1.26e+06 cm^-2, trapped 3.984e+05 cm^-2
t = 112.50 s: rho 9.7403 um^-1, mobile 1.981e+05 cm^-2, trapped 2.317e+07 cm^-2
t = 569.53 s: rho 20.4114 um^-1, mobile 9.145e+04 cm^-2, trapped 9.921e+07 cm^-2
t = 1800.00 s: rho 32.7292 um^-1, mobile 5.525e+04 cm^-2, trapped 2.478e+08 cm^-2
Peak mobile density on grid: 1.276e+06 cm^-2
Time of that peak: 7.76 s
Final plastic strain: 0.31584 %
Final relaxed share of misfit: 39.48 %
Final misfit line spacing in each array: 61.11 nm
Thread-swept length per area: 32.4579 um^-1
Birth length per area: 0.2713 um^-1
Birth share of plastic strain: 0.829 %
Loops born: 1.41e+08 cm^-2
Threads annihilated: 3.412e+07 cm^-2
Length balance, relative gap: 1.1e-16
Thread balance, relative gap: 2.2e-16
Length gap with trapezoid sum at nodes: 3.1e-05
Length gap with one Newton iteration: 8.7e-06
Radau largest scaled error, 320 steps: 9.2e-06
Error ratio, 160 to 320 steps: 7.61
Coarse Euler (40 steps) length gap: 9.2e-17
Coarse Euler error of rho: 1.76 %
Path-law gap, Radau 320 steps: 2.6e-08
Path-law gap, Euler 40 steps: 2.8 %
Slow-balance gap: 0.054 %
Fastest final rate times anneal time: 3986
Steps of explicit reference solver: 2597
rho change, glide barrier 2.1 eV: 0.00386 %
rho change, blocking probability 0.02: -23.9 %
Thermal misfit (rough): 0.048 %
rho change from thermal misfit: 4.3 %
Line-energy change from cutoff at line spacing / final excess force: 3.3 %
Range of crossing-line stress at start: 9.1 nm
Range of crossing-line stress at end: 18 nm
Ge interdiffusion length (rough): 0.01 nm
every check passed
```
